**Backscattering ratio from the temperature coefficient of saturation current**

The program tests $\lambda/\ell=4/[1/2-(\alpha+\eta/V)T]-2$, where $\lambda$ is the backscattering mean free path, $\ell$ the critical barrier length, $\alpha$ the logarithmic temperature derivative of current, $\eta$ the threshold drift and $V$ the gate overdrive. It integrates the flux equations for flat, linear and parabolic potentials and asserts agreement with the derived diffusion and reflection formulas. Currents built from these fluxes are differentiated in temperature, and the formula recovers $\lambda/\ell+2$ within a relative error of $10^{-4}$ in nine cases. Further assertions cover the thermal velocity, the diffusive and ballistic limits, the changed numerators for a parabolic barrier and another mobility exponent, and the dilute limit of Fermi statistics. In a kinetic Monte Carlo calculation the transmitted fraction is required to agree with the flux model within 10% at $\lambda/\ell=0.1$, and the reflected fraction with a single-collision integral within 8% at $\lambda/\ell=100$. For the silicon example the output gives $\lambda=12.57$ nm, $\ell=5.17$ nm and a ratio of 2.431. It also shows that a parabolic barrier would make the formula return 3.91, and that the kinetic reflection is 0.193 where the flux model gives 0.292.

## Numerical verification

```python
"""Ratio x = lambda/ell from the temperature coefficient of saturation current.

Result under test:  x = 4 / (1/2 - (alpha + eta/V) T) - 2
  lambda : mean free path for backscattering, 2 mu kT / (q v)
  ell    : critical layer length at the source barrier, kT / (q field)
  v      : one-way thermal velocity sqrt(2 kT / (pi m))
  alpha  : d ln(I) / dT at fixed voltages;  eta : d(threshold)/dT
  V      : gate overdrive at temperature T
Assumed: nondegenerate carriers, mobility ~ T^-1.5, linear barrier (ell ~ T),
fixed oxide capacitance, linear threshold drift.  SI units inside.
"""
import numpy as np
from scipy.constants import k as KB, e as Q, m_e, hbar, epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.special import expit, gamma as gamma_fn

T0 = 300.0
MASS = 0.19 * m_e
MOB0 = 300e-4            # m^2/(V s)
FIELD = 5e6              # V/m
OXIDE = 3e-9             # m
CAP = 3.9 * epsilon_0 / OXIDE
OVERDRIVE0 = 0.3         # V at T0
ETA = -0.7e-3            # V/K


def velocity(T, mass=MASS):
    return np.sqrt(2 * KB * T / (np.pi * mass))


def overdrive(T):
    return OVERDRIVE0 - ETA * (T - T0)


def free_path(T, mob0=MOB0, exponent=1.5):
    mobility = mob0 * (T / T0) ** (-exponent)
    return 2 * mobility * KB * T / (Q * velocity(T))


def layer(T, field=FIELD):
    return KB * T / (Q * field)


def log_slope(current, T=T0, h=0.5):
    return (np.log(current(T + h)) - np.log(current(T - h))) / (2 * h)


def extract(alpha, T=T0, eta=ETA, power=2.0):
    """power = minus the exponent of lambda/ell in T (2 in the main result)."""
    return 2 * power / (0.5 - (alpha + eta / overdrive(T)) * T) - 2


def integrate_fluxes(slope, lam, length):
    """Forward and backward flux at the barrier top, absorbing far end.
    slope(x) = -(dU/dx)/kT; the net flux is one."""
    def rhs(x, y):
        d = -y[0] / lam + (1 / lam + slope(x)) * y[1]
        return [d, d]
    sol = solve_ivp(rhs, (length, 0), [1.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


# --- thermal velocity from the Maxwell distribution ---
for T in (200.0, 400.0):
    s = np.sqrt(KB * T / MASS)
    top = quad(lambda u: u * np.exp(-u * u / 2), 0, 12)[0]
    bottom = quad(lambda u: np.exp(-u * u / 2), 0, 12)[0]
    assert abs(s * top / bottom / velocity(T) - 1) < 1e-8

# --- flux equations: flat, linear and parabolic potentials (lengths in nm) ---
jp, jm = integrate_fluxes(lambda x: 0.0, 7.0, 40.0)
v_test = 1.3
density_drop = (jp + jm) / v_test - 1 / v_test
assert abs((40.0 / density_drop) / (7.0 * v_test / 2) - 1) < 1e-7
for lam in (2.0, 12.0, 60.0):
    jp, jm = integrate_fluxes(lambda x: 1 / 5.0, lam, 150.0)
    assert abs(jm / jp - 5.0 / (5.0 + lam)) < 1e-7
    curv = 0.03
    ell_par = quad(lambda x: np.exp(-curv * x * x / 2), 0, 60)[0]
    jp, jm = integrate_fluxes(lambda x: curv * x, lam, 60.0)
    assert abs(jm / jp - ell_par / (ell_par + lam)) < 1e-7


# --- main result: differentiate a current built from integrated fluxes ---
def flux_current(T, mob0, field, parabolic=False):
    lam = free_path(T, mob0) * 1e9
    ell = layer(T, field) * 1e9
    if parabolic:
        ell_ref = layer(T0, field) * 1e9
        curv = np.pi / (2 * ell_ref ** 2) * T0 / T
        jp, jm = integrate_fluxes(lambda x: curv * x, lam, 10 * ell_ref)
    else:
        jp, jm = integrate_fluxes(lambda x: 1 / ell, lam, 30 * ell)
    density_per_flux = (jp + jm) / velocity(T)
    return CAP * overdrive(T) * (jp - jm) / density_per_flux


worst = 0.0
for T in (250.0, 300.0, 380.0):
    for mob0, field in ((0.01, 2e6), (0.03, 5e6), (0.03, 2e7)):
        alpha = log_slope(lambda t: flux_current(t, mob0, field), T)
        truth = free_path(T, mob0) / layer(T, field)
        worst = max(worst, abs((extract(alpha, T) + 2) / (truth + 2) - 1))
assert worst < 1e-4      # finite temperature step and integration error

lam0, ell0 = free_path(T0), layer(T0)
x0 = lam0 / ell0
alpha_par = log_slope(lambda t: flux_current(t, MOB0, FIELD, True))
x_parabolic = extract(alpha_par)
assert abs(extract(alpha_par, power=1.5) / x0 - 1) < 1e-3
assert abs(x_parabolic / x0 - 1) > 0.1

# limits of the combination (alpha + eta/V) T
ends = []
for field in (1e2, 1e11):
    def limit_current(t, f=field):
        ratio = free_path(t) / layer(t, f)
        return overdrive(t) * velocity(t) * ratio / (ratio + 2)
    ends.append((log_slope(limit_current) + ETA / OVERDRIVE0) * T0)
assert abs(ends[0] + 1.5) < 1e-3 and abs(ends[1] - 0.5) < 1e-3


# --- example current and departures from the assumptions ---
def model_current(T, exponent=1.5):
    ratio = free_path(T, exponent=exponent) / layer(T)
    return CAP * overdrive(T) * velocity(T) * ratio / (ratio + 2)


alpha0 = log_slope(model_current)
x_back = extract(alpha0)
assert abs(x_back / x0 - 1) < 1e-4
alpha_12 = log_slope(lambda t: model_current(t, 1.2))
x_mob = extract(alpha_12)
assert abs(extract(alpha_12, power=1.7) / x0 - 1) < 1e-4
secant = (model_current(325.) - model_current(275.)) / (50 * model_current(T0))
x_secant = extract(secant)
x_eta = extract(alpha0, eta=ETA + 1e-4)
R_SOURCE = 1e-4          # ohm m, equal to 100 ohm um


def resistive_current(T):
    conductance = model_current(T) / overdrive(T)
    return conductance * overdrive(T) / (1 + conductance * R_SOURCE)


x_resistance = extract(log_slope(resistive_current))

SPLIT = 0.1              # eV, lower to higher valley ladder


def valley_current(T):
    """Two light valleys below four heavy ones; same reflection in all."""
    heavy = 0.916 * m_e
    weight = 4 * np.sqrt(MASS * heavy) / (2 * MASS) * np.exp(-SPLIT * Q / (KB * T))
    v_high = (velocity(T) + velocity(T, heavy)) / 2
    mean_v = (velocity(T) + weight * v_high) / (1 + weight)
    return model_current(T) * mean_v / velocity(T)


x_valley = extract(log_slope(valley_current))


def fermi(order, z):
    """Normalized Fermi integral of order 1/2 or -1/2."""
    p = 2 * order + 1
    upper = np.sqrt(max(z, 0) + 40)
    val = quad(lambda u: u ** p * expit(z - u * u), 0, upper, limit=200,
               epsabs=0, epsrel=1e-11)[0]
    return 2 * val / gamma_fn(order + 1)


def degenerate_state(T, scale=1.0):
    """Current and lambda/ell with Fermi statistics, energy-independent
    lambda, two valleys; scale multiplies the oxide capacitance.  ell keeps
    its nondegenerate value kT/(q field), so the diffusive limit of the
    velocity exceeds mobility times field and lambda/ell is overestimated."""
    n = scale * CAP * overdrive(T) / Q
    states = 2 * MASS * KB * T / (np.pi * hbar ** 2)
    fill = n / states
    z = np.log(np.expm1(fill))
    ratio = free_path(T) / layer(T) * fill / fermi(-0.5, z)
    r = 1 / (1 + ratio)
    half_fill = 2 * fill / (1 + r)
    z_in = np.log(np.expm1(half_fill))
    v_in = velocity(T) * fermi(0.5, z_in) / half_fill
    return Q * n * v_in * (1 - r) / (1 + r), ratio, fill


dilute = extract(log_slope(lambda t: degenerate_state(t, 1e-4)[0]))
assert abs(dilute / x0 - 1) < 2e-3
n_example = CAP * OVERDRIVE0 / Q
dense_scale = 1e17 / n_example
_, x_deg_true, fill0 = degenerate_state(T0)
x_deg = extract(log_slope(lambda t: degenerate_state(t)[0]))
_, x_dense_true, fill_dense = degenerate_state(T0, dense_scale)
x_dense = extract(log_slope(lambda t: degenerate_state(t, dense_scale)[0]))

# tunnelling at a parabolic top that has the same critical length
omega = np.sqrt(np.pi * KB * T0 / (2 * ell0 ** 2 * MASS))
u_top = hbar * omega / (KB * T0)
tunnel = quad(lambda w: expit(2 * np.pi * w / u_top) * np.exp(-w),
              -15, 40, points=[0], limit=200)[0]


# --- kinetic Monte Carlo: kT = mass = ell = 1, unit force ---
def kinetic(ratio, count, rng):
    """Reflection r and velocity factor B = J/(n v) at the barrier top."""
    v1 = np.sqrt(2 / np.pi)
    tau = ratio * v1 / 2
    pos = np.zeros(count)
    vel = np.sqrt(2 * rng.exponential(size=count))
    returned, inverse_speed = 0, 0.0
    while pos.size:
        t = tau * rng.exponential(size=pos.size)
        disc = vel * vel - 2 * pos
        root = np.sqrt(np.maximum(disc, 0))
        back = (vel < 0) & (disc > 0) & (t > -vel - root)
        returned += int(back.sum())
        inverse_speed += float((1 / root[back]).sum())
        pos = pos + vel * t + t * t / 2
        pos = pos[~back & (pos < 9.0)]
        vel = rng.normal(size=pos.size)
    r = returned / count
    return r, (1 - r) / (1 + v1 * inverse_speed / count)


rng = np.random.default_rng(12345)
r_weak, _ = kinetic(0.1, 60000, rng)
assert abs((1 - r_weak) / (0.1 / 1.1) - 1) < 0.10   # order-x terms and noise
r_far, _ = kinetic(100.0, 1500000, rng)
# one collision at depth y, then a backward start able to climb y
from scipy.special import erfc, erfcx
single = np.pi / 2 * quad(lambda y: erfcx(np.sqrt(y)) * erfc(np.sqrt(y)),
                          0, 40, limit=200)[0]
assert abs(100 * r_far / single - 1) < 0.08         # two-collision terms, noise
r_kin, b_kin = kinetic(x0, 400000, rng)
r0 = ell0 / (ell0 + lam0)
assert r_kin < r0
slopes = []
for _ in range(4):
    hi = kinetic(1.5 * x0, 200000, rng)[1]
    lo = kinetic(x0 / 1.5, 200000, rng)[1]
    slopes.append(np.log(hi / lo) / (2 * np.log(1.5)))
s_mean = np.mean(slopes)
s_err = np.std(slopes, ddof=1) / 2
x_kin = extract((0.5 - 2 * s_mean) / T0 - ETA / OVERDRIVE0)
x_kin_err = 2 * s_err / s_mean ** 2


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Temperature", f"{T0:.0f}", "K")
show("Thermal energy", f"{KB*T0/Q:.5f}", "eV")
show("Transport mass", f"{MASS/m_e:.2f}", "electron masses")
show("Mobility", f"{MOB0*1e4:.0f}", "cm2/Vs")
show("Field at barrier", f"{FIELD*1e-8:.3f}", "MV/cm")
show("Oxide thickness", f"{OXIDE*1e9:.1f}", "nm")
show("Oxide capacitance", f"{CAP*100:.3f}", "uF/cm2")
show("Gate overdrive", f"{OVERDRIVE0:.2f}", "V")
show("Threshold drift eta", f"{ETA*1e3:.2f}", "mV/K")
show("One-way thermal velocity", f"{velocity(T0)*100:.3e}", "cm/s")
show("Mean free path lambda", f"{lam0*1e9:.2f}", "nm")
show("Critical length ell", f"{ell0*1e9:.2f}", "nm")
show("True ratio x", f"{x0:.3f}")
show("Reflection r", f"{r0:.3f}")
show("Velocity factor x/(x+2)", f"{x0/(x0+2):.3f}")
show("Saturation current", f"{model_current(T0):.1f}", "uA/um")
show("alpha", f"{alpha0*1e3:.4f}", "1e-3/K")
show("alpha T", f"{alpha0*T0:.4f}")
show("eta T / V", f"{ETA*T0/OVERDRIVE0:.4f}")
show("Denominator", f"{0.5-(alpha0+ETA/OVERDRIVE0)*T0:.4f}")
show("x from formula", f"{x_back:.3f}")
show("Worst relative error of x+2, flux tests", f"{worst:.1e}")
show("(alpha+eta/V)T, diffusive limit", f"{ends[0]:.3f}")
show("(alpha+eta/V)T, ballistic limit", f"{ends[1]:.3f}")
print("Formula output when an assumption fails:")
show("x, parabolic barrier, same ell", f"{x_parabolic:.2f}")
show("x, mobility exponent -1.2", f"{x_mob:.2f}")
show("x, alpha from 275 to 325 K", f"{x_secant:.2f}")
show("x, eta wrong by +0.1 mV/K", f"{x_eta:.2f}")
show("Source resistance", f"{R_SOURCE*1e6:.0f}", "ohm um")
show("x, with source resistance", f"{x_resistance:.2f}")
show("Valley splitting", f"{SPLIT:.2f}", "eV")
show("x, with higher valleys", f"{x_valley:.2f}")
show("Sheet density", f"{n_example*1e-4:.2e}", "cm^-2")
show("Density / thermal state density", f"{fill0:.2f}")
show("Fermi lambda / nondegenerate ell", f"{x_deg_true:.2f}")
show("x from formula, Fermi statistics, nondegenerate ell", f"{x_deg:.2f}")
show("Higher sheet density", f"{n_example*dense_scale*1e-4:.1e}", "cm^-2")
show("Density / state density there", f"{fill_dense:.2f}")
show("Fermi lambda / nondegenerate ell there", f"{x_dense_true:.2f}")
show("x from formula there, nondegenerate ell", f"{x_dense:.2f}")
show("Tunnelling flux factor at top", f"{tunnel:.3f}")
show("Drain injection factor at 1 V", f"{np.exp(-Q/(KB*T0)):.1e}")
print("Kinetic Monte Carlo, constant collision rate:")
show("1-r at x=0.1, kinetic", f"{1-r_weak:.4f}")
show("1-r at x=0.1, flux model", f"{0.1/1.1:.4f}")
show("x times r at x=100, kinetic", f"{100*r_far:.3f}")
show("x times r, single-collision integral", f"{single:.3f}")
show("r at example x, kinetic", f"{r_kin:.3f}")
show("Velocity factor at example x, kinetic", f"{b_kin:.3f}")
show("x from formula, kinetic current", f"{x_kin:.1f}")
show("Standard error of that x", f"{x_kin_err:.1f}")
print("PASS")
```

It prints:

```
Temperature: 300 K
Thermal energy: 0.02585 eV
Transport mass: 0.19 electron masses
Mobility: 300 cm2/Vs
Field at barrier: 0.050 MV/cm
Oxide thickness: 3.0 nm
Oxide capacitance: 1.151 uF/cm2
Gate overdrive: 0.30 V
Threshold drift eta: -0.70 mV/K
One-way thermal velocity: 1.234e+07 cm/s
Mean free path lambda: 12.57 nm
Critical length ell: 5.17 nm
True ratio x: 2.431
Reflection r: 0.292
Velocity factor x/(x+2): 0.549
Saturation current: 233.8 uA/um
alpha: 0.9906 1e-3/K
alpha T: 0.2972
eta T / V: -0.7000
Denominator: 0.9028
x from formula: 2.431
Worst relative error of x+2, flux tests: 4.6e-06
(alpha+eta/V)T, diffusive limit: -1.500
(alpha+eta/V)T, ballistic limit: 0.500
Formula output when an assumption fails:
x, parabolic barrier, same ell: 3.91
x, mobility exponent -1.2: 3.21
x, alpha from 275 to 325 K: 2.44
x, eta wrong by +0.1 mV/K: 2.98
Source resistance: 100 ohm um
x, with source resistance: 2.58
Valley splitting: 0.10 eV
x, with higher valleys: 2.06
Sheet density: 2.16e+12 cm^-2
Density / thermal state density: 0.53
Fermi lambda / nondegenerate ell: 2.70
x from formula, Fermi statistics, nondegenerate ell: 2.28
Higher sheet density: 1.0e+13 cm^-2
Density / state density there: 2.44
Fermi lambda / nondegenerate ell there: 3.69
x from formula there, nondegenerate ell: 2.17
Tunnelling flux factor at top: 1.039
Drain injection factor at 1 V: 1.6e-17
Kinetic Monte Carlo, constant collision rate:
1-r at x=0.1, kinetic: 0.0927
1-r at x=0.1, flux model: 0.0909
x times r at x=100, kinetic: 0.431
x times r, single-collision integral: 0.429
r at example x, kinetic: 0.193
Velocity factor at example x, kinetic: 0.655
x from formula, kinetic current: 2.8
Standard error of that x: 0.0
PASS
```
